**Numerical test of the Dirac power law and its expansion in α**

For an s1/2 electron in $V=-Z/r+v(r)$, the large component behaves as $g=a_0r^{\gamma-1}(1+Ar+\dots)$, with $\gamma=\sqrt{1-Z^2\alpha^2}$, nuclear charge $Z$, fine-structure constant $\alpha$ and series slope $A$. The program integrates the radial Dirac equations outward from a deliberately wrong ratio of the components, in a screened Coulomb potential. It asserts that the exponent, the component ratio near the nucleus and the slope $A$ at two energies agree with the derived formulas, and that $A=-Z$ when $\alpha=0$. A finite difference in $\alpha^2$ gives $-0.500000$ for the coefficient of $\ln r$ and $-0.24998$ for that of $r$, against the derived $-0.5$ and $-0.25$. Shooting tests the hydrogenic 1s energy and function at $Z=80$, and the 2s slope, for which $A/(-Z)=1.13608$. The error of the logarithmic formula for the normalized 1s ratio falls by a factor of 16.09 when $\alpha$ is halved, as expected for a remainder of order $\alpha^4$. The printed ratios for Ca19+ and Hg79+ show where the logarithm can replace the power and where it cannot.

## Check in Python

```python
"""Dirac s1/2 function at a point nucleus, and its expansion in alpha.

Result under test, for V = -Z/r + v(r) with v regular and v(0) = v0:
  g = a0 r^(gamma-1) (1 + A r + ...),  gamma = sqrt(1 - Z^2 alpha^2),
  A = -Z [2(gamma+2) + (2 gamma+3) alpha^2 eps] / [(1+gamma)(1+2 gamma)],
  ln(g/a0) = -(Z^2 alpha^2/2) ln r - Z r
             - (5/6) Z alpha^2 (eps + Z^2/2) r + O(r^2) + O(alpha^4).
Symbols (atomic units): g = G/r large component, F = r f small component,
phi = F/alpha, E energy without rest energy, eps = E - v0, s = alpha^2.
Test potential: V = -Z exp(-lam r)/r, for which v0 = Z lam.
"""
import numpy as np
from numpy.polynomial import polynomial as poly
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

ALPHA = const.fine_structure
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10
S_PHYS = ALPHA**2


def gamma_of(z_alpha):
    return np.sqrt(1.0 - z_alpha**2)


def slope_formula(Z, s, eps):
    gam = np.sqrt(1.0 - Z**2 * s)
    top = 2 * (gam + 2) + (2 * gam + 3) * s * eps
    return -Z * top / ((1 + gam) * (1 + 2 * gam))


def outward(Z, s, E, lam, radii):
    """Integrate the radial Dirac equations in x = ln r.

    The start ratio phi/G = 1 is wrong on purpose: the regular solution
    must emerge by itself. Returns G and phi at the increasing radii."""
    def rhs(x, y):
        r = np.exp(x)
        w = r * E + Z * np.exp(-lam * r)      # r (E - V)
        return [y[0] + (2 * r + s * w) * y[1], -y[1] - w * y[0]]
    x, y, out = np.log(1e-16), np.array([1.0, 1.0]), []
    for r in radii:
        sol = solve_ivp(rhs, (x, np.log(r)), y, method="DOP853",
                        rtol=1e-12, atol=1e-30)
        assert sol.success
        x, y = np.log(r), sol.y[:, -1]
        out.append(y)
    return np.array(out).T


def measured_slope(Z, s, E, lam, step):
    """A from the integrated solution after removal of the power of r."""
    k = np.arange(1, 6)
    r = k * step
    G, _ = outward(Z, s, E, lam, r)
    h = G / r**np.sqrt(1.0 - Z**2 * s)
    c = poly.polyfit(k, h / h[0], 4)
    return c[1] / c[0] / step


def bound_energy(Z, s, low, high, r_max):
    return brentq(lambda E: outward(Z, s, E, 0.0, [r_max])[0, 0],
                  low, high, xtol=1e-7, rtol=1e-13)


def ratio_1s(z_alpha, x):
    """Normalized Dirac g over Schroedinger g for 1s at x = 2 Z r."""
    gam = gamma_of(z_alpha)
    norm = quad(lambda t: t**(2 * gam) * np.exp(-t), 0, 80,
                epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    norm *= 1 + (z_alpha / (1 + gam))**2
    return x**(gam - 1) * np.sqrt(2 / norm)


def ratio_log(z_alpha, x):
    return 1 + z_alpha**2 / 2 * (1.25 - np.euler_gamma - np.log(x))


# Exponent and component ratio in a screened potential
Z = 80.0
gam = gamma_of(Z * ALPHA)
G, phi = outward(Z, S_PHYS, -2500.0, 5.0, [1e-9, 1e-8])
exponent = np.log(G[1] / G[0]) / np.log(10.0)
small_large = ALPHA * phi[1] / G[1]
assert abs(exponent - gam) < 1e-5
assert abs(small_large + Z * ALPHA / (1 + gam)) < 1e-5

# Linear coefficient A at two energies, and the nonrelativistic cusp
for E in (-2500.0, -100.0):
    A_num = measured_slope(Z, S_PHYS, E, 5.0, 5e-5)
    assert abs(A_num / slope_formula(Z, S_PHYS, E - 5.0 * Z) - 1) < 1e-5
    cusp_num = measured_slope(Z, 0.0, E, 5.0, 5e-5)
    assert abs(cusp_num / -Z - 1) < 1e-5

# Derivative with respect to alpha^2 at alpha = 0 (central difference)
Zt, Et, lamt, ds, step = 1.0, 0.3, 0.5, 3e-4, 0.01
k = np.arange(1, 6)
radii = np.concatenate(([1e-7, 1e-6], k * step))
plus = outward(Zt, ds, Et, lamt, radii)[0]
minus = outward(Zt, -ds, Et, lamt, radii)[0]
D = (np.log(np.abs(plus)) - np.log(np.abs(minus))) / (2 * ds)
log_coef = (D[1] - D[0]) / np.log(10.0)
assert abs(log_coef + Zt**2 / 2) < 1e-5
lin_coef = poly.polyfit(k, D[2:] - log_coef * np.log(k * step), 4)[1] / step
lin_formula = -5 / 6 * Zt * (Et - Zt * lamt + Zt**2 / 2)
assert abs(lin_coef - lin_formula) < 2e-3

# Hydrogenic 1s: energy by shooting, then the shape of the function
E1 = bound_energy(Z, S_PHYS, -3800.0, -3300.0, 12 / Z)
assert abs(E1 / ((gam - 1) / S_PHYS) - 1) < 1e-7
r = np.array([0.01, 0.2, 1.0, 3.0]) / Z
G, _ = outward(Z, S_PHYS, E1, 0.0, r)
shape = G / (r**gam * np.exp(-Z * r))
assert np.max(np.abs(shape / shape[0] - 1)) < 1e-5

# Hydrogenic 2s: here the slope A differs from -Z
E2 = bound_energy(Z, S_PHYS, -1200.0, -700.0, 30 / Z)
A2_num = measured_slope(Z, S_PHYS, E2, 0.0, 5e-5)
A2 = slope_formula(Z, S_PHYS, E2)
assert abs(A2_num / A2 - 1) < 1e-5
A2_first = -Z * (1 + 5 / 6 * S_PHYS * (E2 + Z**2 / 2))

# Normalized ratio: remainder of the logarithmic formula is of order alpha^4
err = [ratio_1s(za, 0.1) - ratio_log(za, 0.1) for za in (0.1, 0.05)]
remainder_factor = err[0] / err[1]
assert 15 < remainder_factor < 17

print(f"fine-structure constant alpha = {ALPHA:.9f}")
print(f"1 hartree = {HARTREE_EV:.6f} eV; 1 bohr = {BOHR_A:.8f} angstrom")
print(f"Z where gamma = 1/2: {np.sqrt(3) / 2 / ALPHA:.2f}")
print("Screened test potential, Z = 80, lam = 5 / bohr, E = -2500 hartree:")
print(f"  measured exponent of G = {exponent:.6f}; gamma = {gam:.6f}")
print(f"  measured F/G near r = 0: {small_large:.6f}")
print(f"  nonrelativistic A/(-Z), E = -100 hartree: {cusp_num / -Z:.7f}")
print("Alpha^2 coefficients of ln g, Z = 1, lam = 0.5, E = 0.3 (a.u.):")
print(f"  of ln r: measured {log_coef:.6f}, formula {-Zt**2 / 2:.6f}")
print(f"  of r: measured {lin_coef:.5f}, formula {lin_formula:.5f}")
print(f"Remainder factor on halving alpha = {remainder_factor:.3f}")
print("Hg79+ (Z = 80), Dirac, point nucleus:")
print(f"  1s energy, Dirac = {E1 * HARTREE_EV:.1f} eV = {E1:.3f} hartree")
print(f"  1s energy, Schroedinger = {-Z**2 / 2 * HARTREE_EV:.1f} eV")
print(f"  2s energy, Dirac = {E2 * HARTREE_EV:.1f} eV")
print(f"  2s A/(-Z): measured {A2_num / -Z:.5f}, formula {A2 / -Z:.5f}")
print(f"  2s A/(-Z) to order alpha^2 = {A2_first / -Z:.5f}")
for name, Zi in (("Ca19+", 20), ("Hg79+", 80)):
    za = Zi * ALPHA
    gi = gamma_of(za)
    r_c = (1 - gi) / Zi
    x_log = np.exp(1.25 - np.euler_gamma - 2 / za**2)
    print(f"{name}: Z = {Zi}, Z alpha = {za:.6f}, gamma = {gi:.6f}")
    print(f"  gamma - 1 = {gi - 1:.6f}; -(Z alpha)^2/2 = {-za**2 / 2:.6f}")
    print(f"  equal-slope radius r_c = {r_c * BOHR_A:.4e} angstrom"
          f" = {r_c:.4e} bohr")
    print(f"  radius where log correction is 1 ="
          f" {x_log / (2 * Zi) * BOHR_A:.2e} angstrom")
    print("  r (angstrom), 1s g_D/g_NR, logarithmic formula:")
    for r_A in (1e-2, 1e-3, 1e-4, 1e-12):
        x = 2 * Zi * r_A / BOHR_A
        print(f"    {r_A:.0e}  {ratio_1s(za, x):.5f}  {ratio_log(za, x):.5f}")
print("OK")
```

It prints:

```
fine-structure constant alpha = 0.007297353
1 hartree = 27.211386 eV; 1 bohr = 0.52917721 angstrom
Z where gamma = 1/2: 118.68
Screened test potential, Z = 80, lam = 5 / bohr, E = -2500 hartree:
  measured exponent of G = 0.811906; gamma = 0.811906
  measured F/G near r = 0: -0.322196
  nonrelativistic A/(-Z), E = -100 hartree: 1.0000000
Alpha^2 coefficients of ln g, Z = 1, lam = 0.5, E = 0.3 (a.u.):
  of ln r: measured -0.500000, formula -0.500000
  of r: measured -0.24998, formula -0.25000
Remainder factor on halving alpha = 16.093
Hg79+ (Z = 80), Dirac, point nucleus:
  1s energy, Dirac = -96115.8 eV = -3532.192 hartree
  1s energy, Schroedinger = -87076.4 eV
  2s energy, Dirac = -24622.2 eV
  2s A/(-Z): measured 1.13608, formula 1.13608
  2s A/(-Z) to order alpha^2 = 1.10185
Ca19+: Z = 20, Z alpha = 0.145947, gamma = 0.989292
  gamma - 1 = -0.010708; -(Z alpha)^2/2 = -0.010650
  equal-slope radius r_c = 2.8331e-04 angstrom = 5.3538e-04 bohr
  radius where log correction is 1 = 4.32e-43 angstrom
  r (angstrom), 1s g_D/g_NR, logarithmic formula:
    1e-02  1.01020  1.01015
    1e-03  1.03542  1.03467
    1e-04  1.06126  1.05919
    1e-12  1.29266  1.25538
Hg79+: Z = 80, Z alpha = 0.583788, gamma = 0.811906
  gamma - 1 = -0.188094; -(Z alpha)^2/2 = -0.170404
  equal-slope radius r_c = 1.2442e-03 angstrom = 2.3512e-03 bohr
  radius where log correction is 1 = 1.83e-05 angstrom
  r (angstrom), 1s g_D/g_NR, logarithmic formula:
    1e-02  0.90607  0.92610
    1e-03  1.39719  1.31847
    1e-04  2.15452  1.71084
    1e-12  68.88142  4.84981
OK
```
